# Transverse Conductivity of a Two-Dimensional Electron Gas from Summed Angular Harmonics: a numerical check

```python
"""
Transverse static conductivity of a 2D electron gas with a circular Fermi line.
Result under test:
    sigma_T(k) = (n e^2/m) / Gamma(k)
    Gamma(k)   = gamma_mr + [sqrt(gamma^2 + (v k)^2) - gamma]/2
n: density, m: mass, v: Fermi speed, k: wavevector (along x, field along y),
gamma_mr: relaxation rate of angular harmonic 1,
gamma: total relaxation rate of every harmonic from 2 upward; harmonic 0 has none.
The reference side solves the kinetic equation on a grid of angles.
SI units are used internally; n e^2/(m Gamma) has the same form in Gaussian units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def extra_friction(kv, gamma):
    """Closed form of the summed continued fraction."""
    return (np.sqrt(gamma**2 + kv**2) - gamma) / 2


def solve_angles(kv, gamma_mr, gamma, omega=0.0, size=512):
    """Response chi(theta) to a unit drive sin(theta), from the kinetic equation."""
    theta = 2 * np.pi * np.arange(size) / size
    difference = theta[:, None] - theta[None, :]
    collisions = (gamma * np.eye(size) - gamma / size
                  - (gamma - gamma_mr) * 2 / size * np.cos(difference))
    operator = collisions + np.diag(1j * kv * np.cos(theta) - 1j * omega)
    return theta, np.linalg.solve(operator, np.sin(theta).astype(complex))


def sine_part(theta, chi, order):
    return 2 * np.mean(np.sin(order * theta) * chi)


def friction_from_rates(kv, rates):
    """Friction for arbitrary rates of harmonics 1, 2, 3, ... (matrix solution)."""
    size = len(rates)
    scale = rates[1]
    matrix = np.diag(np.asarray(rates) / scale).astype(complex)
    coupling = 0.5j * kv / scale * np.ones(size - 1)
    matrix += np.diag(coupling, 1) + np.diag(coupling, -1)
    drive = np.zeros(size, complex)
    drive[0] = 1
    return (scale / np.linalg.solve(matrix, drive)[0]).real


def truncated_fraction(kv, gamma, levels):
    value = 0.0
    for _ in range(levels):
        value = (kv / 2)**2 / (gamma + value)
    return value


# ---- tests in dimensionless form -------------------------------------------
worst_error = 0.0
for g_mr, g, kv in [(0.1, 1, 0.05), (0.1, 1, 1), (0.0, 1, 2),
                    (2.0, 1, 3), (0.3, 0.5, 4)]:
    theta, chi = solve_angles(kv, g_mr, g)
    s1, s2, s3 = [sine_part(theta, chi, j) for j in (1, 2, 3)]
    x_formula = extra_friction(kv, g)
    error = abs(1 / s1 - (g_mr + x_formula)) / (g_mr + x_formula)
    worst_error = max(worst_error, error)
    assert error < 1e-8
    # divergence of transverse momentum flux per unit momentum
    flux_friction = (1j * kv * np.mean(np.cos(theta) * np.sin(theta) * chi)
                     / np.mean(np.sin(theta) * chi))
    assert abs(flux_friction - x_formula) < 1e-8 * (1 + x_formula)
    # decaying harmonics and absence of induced density
    ratio = -1j * x_formula / (kv / 2)
    assert abs(ratio) < 1
    assert abs(s2 / s1 - ratio) < 1e-7 and abs(s3 / s2 - ratio) < 1e-7
    assert abs(np.mean(chi)) < 1e-9 * abs(s1)
    # angular integral used in the solution without harmonics
    integral = quad(lambda t: (np.sin(t)**2 / (g + 1j * kv * np.cos(t))).real,
                    0, 2 * np.pi, epsabs=1e-11, limit=200)[0] / np.pi
    assert abs(integral - 2 / (g + np.sqrt(g**2 + kv**2))) < 1e-8

# truncated fractions: alternating bracket and error ratio per level
kv, g = 2.0, 1.0
theta, chi = solve_angles(kv, 0.0, g)
x_grid = (1 / sine_part(theta, chi, 1)).real
errors = np.array([truncated_fraction(kv, g, j) - x_grid for j in range(1, 13)])
assert np.all(errors[:-1] * errors[1:] < 0) and errors[0] > 0
expected_ratio = -(extra_friction(kv, g) / (kv / 2))**2
assert abs(errors[-1] / errors[-2] - expected_ratio) < 1e-3

# small k: viscous law with its first correction; large k: ballistic law
kv = 0.05
theta, chi = solve_angles(kv, 0.0, 1.0)
x_grid = (1 / sine_part(theta, chi, 1)).real
assert abs(x_grid / (kv**2 / 4) - (1 - kv**2 / 4)) < 1e-5
kv = 40.0
theta, chi = solve_angles(kv, 0.1, 1.0, size=1024)
total = (1 / sine_part(theta, chi, 1)).real
assert abs(total - (kv / 2 + 0.1 - 0.5 + 1 / (4 * kv))) < 1e-4

# ---- worked example: quantum-well regime, round model parameters -----------
hbar, e, kB = const.hbar, const.e, const.k
density = 2.5e15             # 1/m^2
mass = 0.07 * const.m_e
mobility = 100.0             # m^2/(V s)
temperature = 10.0           # K
field = 0.01                 # V/m
frequency = 1e8              # Hz
periods = np.array([20e-6, 5e-6, 1e-6])

k_fermi = np.sqrt(2 * np.pi * density)
v_fermi = hbar * k_fermi / mass
e_fermi = mass * v_fermi**2 / 2
thermal = kB * temperature
gamma_mr = e / (mass * mobility)
gamma_ee = thermal**2 / (hbar * e_fermi)
gamma = gamma_mr + gamma_ee
weight = density * e**2 / mass
k = 2 * np.pi / periods
kv = k * v_fermi
x_friction = extra_friction(kv, gamma)
friction = gamma_mr + x_friction
sigma = weight / friction
viscosity = v_fermi**2 / (4 * gamma)
sigma_viscous = weight / (gamma_mr + viscosity * k**2)
sigma_ballistic = 2 * weight / kv
to_gaussian = 100 / (4 * np.pi * const.epsilon_0)   # siemens to cm/s

# current from its definition as a momentum-space integral at low temperature
theta, chi = solve_angles(kv[1] / gamma, gamma_mr / gamma, 1.0)
chi = -e * v_fermi * chi / gamma                    # unit field
momentum = np.linspace(0.8, 1.2, 8001) * hbar * k_fermi
energy = momentum**2 / (2 * mass)
cold = 0.005 * e_fermi
slope = 1 / (4 * cold * np.cosh((energy - e_fermi) / (2 * cold))**2)
radial = np.sum(momentum * momentum / mass * slope) * (momentum[1] - momentum[0])
angular = 2 * np.pi * np.mean(np.sin(theta) * chi)
sigma_definition = (-e * 2 / (2 * np.pi * hbar)**2 * radial * angular).real
assert abs(sigma_definition / sigma[1] - 1) < 1e-4  # cold-smearing error ~1e-5

# neglected effect: odd harmonics not relaxed by electron-electron collisions
sigma_odd = []
for value in kv:
    uniform = np.full(800, gamma)
    uniform[0] = gamma_mr
    check = friction_from_rates(value, uniform)
    assert abs(check / (gamma_mr + extra_friction(value, gamma)) - 1) < 1e-8
    slow_odd = uniform.copy()
    slow_odd[2::2] = gamma_mr                       # harmonics 3, 5, 7, ...
    sigma_odd.append(weight / friction_from_rates(value, slow_odd))
sigma_odd = np.array(sigma_odd)
assert np.all(sigma_odd > sigma)

# neglected effect: thermal spread of speeds, independent energy shells
mu = e_fermi + thermal * np.log(-np.expm1(-e_fermi / thermal))
shell = np.linspace(0, mu + 40 * thermal, 40001)
step = shell[1] - shell[0]
minus_slope = 1 / (4 * thermal * np.cosh((shell - mu) / (2 * thermal))**2)
shell_weight = minus_slope * shell / e_fermi * step
assert abs(np.sum(shell_weight) - 1) < 1e-5
shell_speed = np.sqrt(2 * shell / mass)
sigma_thermal = np.array([
    weight * np.sum(shell_weight / (gamma_mr + extra_friction(q * shell_speed, gamma)))
    for q in k])

# neglected effect: finite frequency, within the kinetic equation only
# (this leaves out Landau diamagnetism, whose out-of-phase current grows as
# k^2/omega at fixed field and can be far larger than this change at short periods)
omega = 2 * np.pi * frequency
change_frequency = []
for value in kv:
    theta, chi = solve_angles(value / gamma, gamma_mr / gamma, 1.0, omega / gamma)
    sigma_ac = weight * sine_part(theta, chi, 1) / gamma
    sigma_dc = weight / (gamma_mr + extra_friction(value, gamma))
    change_frequency.append(abs(sigma_ac / sigma_dc - 1))
change_frequency = np.array(change_frequency)

# uncertainty of the electron-electron rate, wave magnetic field, drift
sigma_half = weight / (gamma_mr + extra_friction(kv, gamma_mr + gamma_ee / 2))
sigma_double = weight / (gamma_mr + extra_friction(kv, gamma_mr + 2 * gamma_ee))
cyclotron = e * (k * field / omega) / mass
drift = e * field / (mass * friction)

levels_needed = []
for value, target in zip(kv, x_friction):
    level = 1
    while abs(truncated_fraction(value, gamma, level) / target - 1) > 0.01:
        level += 1
    levels_needed.append(level)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def row(label, values, unit=""):
    text = ", ".join(f"{item:.4g}" for item in values)
    print(f"{label}: {text} {unit}".rstrip())


print("INPUTS")
show("density", density * 1e-4, "cm^-2")
show("mass / electron mass", mass / const.m_e)
show("mobility", mobility * 1e4, "cm^2/(V s)")
show("temperature", temperature, "K")
show("field amplitude", field * 10, "mV/cm")
show("test frequency", frequency * 1e-6, "MHz")
print("DERIVED")
show("Fermi wavevector", k_fermi * 1e-9, "1/nm")
show("Fermi speed", v_fermi * 100, "cm/s")
show("Fermi energy", e_fermi / e * 1e3, "meV")
show("k_B T / E_F", thermal / e_fermi)
show("gamma_mr", gamma_mr * 1e-12, "1/ps")
show("gamma_ee estimate", gamma_ee * 1e-12, "1/ps")
show("gamma total", gamma * 1e-12, "1/ps")
show("v_F/gamma", v_fermi / gamma * 1e6, "um")
show("v_F/gamma_mr", v_fermi / gamma_mr * 1e6, "um")
show("viscosity v_F^2/(4 gamma)", viscosity * 1e4, "cm^2/s")
show("sqrt(viscosity/gamma_mr)", np.sqrt(viscosity / gamma_mr) * 1e6, "um")
show("uniform-field conductivity", weight / gamma_mr * 1e3, "mS")
print("THREE FIELD PERIODS, IN ORDER")
row("period", periods * 1e6, "um")
row("k", k * 1e-6, "1/um")
row("k v_F/gamma", kv / gamma)
row("X", x_friction * 1e-12, "1/ps")
row("Gamma", friction * 1e-12, "1/ps")
row("sigma_T", sigma * 1e3, "mS")
row("sigma_T Gaussian", sigma * to_gaussian, "cm/s")
row("viscous approximation", sigma_viscous * 1e3, "mS")
row("ballistic approximation", sigma_ballistic * 1e3, "mS")
row("harmonic ratio modulus", 2 * x_friction / kv)
row("fraction levels for 1% in X", levels_needed)
row("current amplitude", sigma * field * 1e3, "nA/um (x 1e-3 = uA/um)")
print("NEGLECTED EFFECTS, SAME ORDER")
row("slow odd harmonics, change", 100 * (sigma_odd / sigma - 1), "%")
row("thermal speeds with independent energy shells, change", 100 * (sigma_thermal / sigma - 1), "%")
row("gamma_ee halved, change", 100 * (sigma_half / sigma - 1), "%")
row("gamma_ee doubled, change", 100 * (sigma_double / sigma - 1), "%")
row("finite frequency without Landau diamagnetism, change", 100 * change_frequency, "%")
row("cyclotron rate/gamma_mr", cyclotron / gamma_mr)
row("drift speed/v_F", drift / v_fermi)
row("k/k_F", k / k_fermi)
print("TESTS")
print(f"worst relative error of Gamma on angle grid: {worst_error:.1e}")
show("fraction error ratio, measured", errors[-1] / errors[-2])
show("fraction error ratio, predicted", expected_ratio)
show("sigma_T from momentum integral, 5 um", sigma_definition * 1e3, "mS")
print("all assertions hold")
```

Running it gives:

```
INPUTS
density: 2.5e+11 cm^-2
mass / electron mass: 0.07
mobility: 1e+06 cm^2/(V s)
temperature: 10 K
field amplitude: 0.1 mV/cm
test frequency: 100 MHz
DERIVED
Fermi wavevector: 0.1253 1/nm
Fermi speed: 2.073e+07 cm/s
Fermi energy: 8.55 meV
k_B T / E_F: 0.1008
gamma_mr: 0.02513 1/ps
gamma_ee estimate: 0.132 1/ps
gamma total: 0.1571 1/ps
v_F/gamma: 1.32 um
v_F/gamma_mr: 8.249 um
viscosity v_F^2/(4 gamma): 683.8 cm^2/s
sqrt(viscosity/gamma_mr): 1.65 um
uniform-field conductivity: 40.05 mS
THREE FIELD PERIODS, IN ORDER
period: 20, 5, 1 um
k: 0.3142, 1.257, 6.283 1/um
k v_F/gamma: 0.4145, 1.658, 8.291
X: 0.006481, 0.07354, 0.5774 1/ps
Gamma: 0.03161, 0.09867, 0.6025 1/ps
sigma_T: 31.84, 10.2, 1.67 mS
sigma_T Gaussian: 2.862e+10, 9.167e+09, 1.501e+09 cm/s
viscous approximation: 31.57, 7.561, 0.3694 mS
ballistic approximation: 30.91, 7.728, 1.546 mS
harmonic ratio modulus: 0.1991, 0.5647, 0.8866
fraction levels for 1% in X: 2, 5, 22
current amplitude: 0.3184, 0.102, 0.0167 nA/um (x 1e-3 = uA/um)
NEGLECTED EFFECTS, SAME ORDER
slow odd harmonics, change: 3.099, 49.18, 120.4 %
thermal speeds with independent energy shells, change: -0.5088, -0.513, -0.4118 %
gamma_ee halved, change: -11.13, -16.06, -4.722 %
gamma_ee doubled, change: 9.945, 31.3, 10.02 %
finite frequency without Landau diamagnetism, change: 1.912, 0.4828, 0.05839 %
cyclotron rate/gamma_mr: 0.0005, 0.002, 0.01
drift speed/v_F: 3.835e-06, 1.229e-06, 2.012e-07
k/k_F: 0.002507, 0.01003, 0.05013
TESTS
worst relative error of Gamma on angle grid: 1.2e-15
fraction error ratio, measured: -0.382
fraction error ratio, predicted: -0.382
sigma_T from momentum integral, 5 um: 10.2 mS
all assertions hold
```
